Oxygen-atom recombination on a small silica grain: a chain of solved problems

A grain in a stream of oxygen atoms holds a whole number n of adsorbed atoms, and recombination needs two of them at once. The problems below derive the steady recombination rate from the probabilities of n = 0, 1, 2, … and compare it with the rate equation for the average coverage. The last problems apply the result to a model silica nanoparticle downstream of an oxygen plasma.

Premises and conventions

• Atoms arrive and stick one at a time at rate F, whatever n is.
• Each adsorbed atom desorbs at rate W, so the total desorption rate is W n.
• Recombination events occur at rate A n(n−1). There are n(n−1)/2 distinct pairs, so each pair reacts at rate 2·A.
• Each event removes two atoms and releases one molecule, which leaves at once.
• F, W and A are positive constants, and no upper limit is set on n.

P(n) is the probability of finding n atoms, ⟨…⟩ is an average over P(n), and R = A⟨n(n−1)⟩ is the mean number of molecules formed per unit time on one grain. Two ratios recur: v = W/A and f = F/A.

PROBLEM 1. Balance of the mean

Write the equation for P(n). Find the steady relation between R and ⟨n⟩, and show what the mean-field rate equation replaces.

Solution

State n gains probability from n−1 by arrival, from n+1 by desorption and from n+2 by recombination:

dP(n)/dt = F[P(n−1) − P(n)] + W[(n+1)P(n+1) − nP(n)] + A[(n+2)(n+1)P(n+2) − n(n−1)P(n)],

with P(−1) = 0. To follow the mean, multiply each event rate by the change in n that it causes. These changes are +1, −1 and −2, so

d⟨n⟩/dt = F − W⟨n⟩ − 2·A⟨n(n−1)⟩.

In the steady state the left side is zero, and therefore

R = (F − W⟨n⟩)/2.

This is atom bookkeeping: atoms that arrive and do not desorb leave in pairs. It does not yet fix R, because ⟨n⟩ is unknown and its equation contains ⟨n²⟩.

The mean-field equation closes the system by replacing ⟨n(n−1)⟩ with the square of the mean. Writing m for the mean-field average,

F = W m + 2·A m², so m = [√(W² + 8AF) − W]/(4·A) and R_mf = A m².

The replacement assigns a nonzero reaction rate to any nonzero mean, even if the grain never holds more than one atom.

PROBLEM 2. From infinitely many equations to one

Define G(s) = Σ P(n) sⁿ, summed over n ≥ 0. Convert the steady equations for P(n) into one differential equation for G.

Solution

Consider what a grain in state n contributes to dG/dt. An event that takes n to n′ replaces sⁿ by s^(n′), so the contribution is

F(sⁿ⁺¹ − sⁿ) + W n(sⁿ⁻¹ − sⁿ) + A n(n−1)(sⁿ⁻² − sⁿ).

The factors n sⁿ⁻¹ and n(n−1)sⁿ⁻² are the first and second derivatives of sⁿ. Averaging over P(n) gives

dG/dt = (1−s)[A(1+s)G″ + W G′ − F G].

In the steady state the bracket must vanish for s ≠ 1, and by continuity also as s approaches 1. With x = 1 + s and division by A,

x G″ + v G′ − f G = 0,

where primes may now be read as derivatives with respect to x.

The averages follow from G at s = 1, which is x = 2:

⟨n⟩ = G′(2)/G(2) and ⟨n(n−1)⟩ = G″(2)/G(2).

Dividing by G(2) takes care of normalisation, so any constant factor in G is harmless.

PROBLEM 3. The steady state in closed form

Solve the equation for G, select the solution that describes probabilities, and find ⟨n⟩ and R.

Solution

Try a power series G = Σ c_k x^k. Matching powers of x gives

k(k − 1 + v) c_k = f c_(k−1),

so, up to a constant factor, c_k = f^k/[k! Γ(k+v)]. This is the series of a modified Bessel function of the first kind:

G(x) = x^((1−v)/2) I_(v−1)(2√(f x)).

A second-order equation has a second independent solution. Near x = 0 it behaves as x^(1−v), or as ln x when v = 1. In each case its derivative is unbounded as x → 0. For a distribution with finite mean, however, |G′| cannot exceed Σ nP(n) = ⟨n⟩ anywhere on −1 ≤ s ≤ 1, a range that includes x = 0. The second solution is therefore excluded.

The first solution does describe probabilities. Its coefficients c_k are positive, and expanding (1+s)^k produces no negative terms, so each P(n) is positive. The series converges for all x, so it can be normalised.

Differentiating the series term by term raises the Bessel order by one each time:

G′(x) = √f x^(−v/2) I_v(2√(f x)),
G″(x) = f x^(−(v+1)/2) I_(v+1)(2√(f x)).

At x = 2 the argument is z = 2√(2·F/A). Hence

⟨n⟩ = √(F/(2·A)) · I_v(z)/I_(v−1)(z), with v = W/A,

R = (F/2) · I_(v+1)(z)/I_(v−1)(z).

The second formula agrees with R = (F − W⟨n⟩)/2 through the Bessel recurrence I_(v−1) − I_(v+1) = (2v/z) I_v. It avoids subtracting two nearly equal numbers when most atoms desorb.

The fraction of adsorbed atoms that leave as molecules is

η = 2R/F = I_(v+1)(z)/I_(v−1)(z).

PROBLEM 4. The nearly empty grain

Find R when F/W is small, with an error bound. Compare it with the mean-field result.

Solution

Separate the leading power of each Bessel function from its series. Define

H_b(y) = 1 + y/b + y²/[2! b(b+1)] + y³/[3! b(b+1)(b+2)] + …, with y = 2·F/A.

Since I_(b−1)(z) = (z/2)^(b−1) H_b(y)/Γ(b), the results of Problem 3 become

⟨n⟩ = (F/W) · H_(v+1)(y)/H_v(y),

R = {A F²/[W(W+A)]} · H_(v+2)(y)/H_v(y).

The H ratios can be bounded. A larger index b makes every term after the first smaller, so both ratios are below 1. Also, b(b+1)…(b+k−1) ≥ b^k, so H_v(y) ≤ exp(y/v) = exp(2·F/W). The numerators are at least 1. Both ratios therefore lie between exp(−2·F/W) and 1.

For F/W ≪ 1 this gives

⟨n⟩ → F/W and R → A F²/[W(W+A)].

The bound holds for any ratio A/W, so fast recombination does not spoil the formula.

The mean-field rate behaves differently. If 8AF ≪ W², expanding its square root gives m → F/W and

R_mf → A F²/W².

As F → 0 at fixed A and W, the overestimate is therefore

R_mf/R → 1 + A/W.

Lowering the flux does not remove this factor. Both rates fall as F², and their ratio stays finite.

PROBLEM 5. Where W + A comes from

Recover the low-flux rate by following individual atoms.

Solution

In Problem 3, the coefficient of sⁿ in G starts at k = n, because (1+s)^k contains no higher power than s^k. Thus P(n) is of order Fⁿ at low flux, and P(0) → 1. States with three or more atoms do not affect the leading result.

The single-atom state is filled at rate F and emptied at rate W, so P(1) ≈ F/W.

The two-atom state is filled at rate F P(1). It is emptied by desorption at rate 2·W or by recombination at rate 2·A. Thus

P(2) ≈ F P(1)/(2·W + 2·A).

The molecule rate is 2·A P(2), which gives

R ≈ F · (F/W) · A/(W+A).

Read from left to right, the factors are the arrival rate, the probability that an atom is already present, and the probability that the pair reacts before either atom desorbs. The last factor cannot exceed 1. The mean-field expression has A/W in its place, which exceeds 1 when A > W and is then no probability.

The same result measures the missing pairs. At leading order

⟨n(n−1)⟩/⟨n⟩² = W/(W+A).

Fast recombination depletes the two-atom state, while the mean-field equation sets this ratio to 1.

PROBLEM 6. A silica nanoparticle in an oxygen-atom stream

A spherical silica particle of diameter d = 10 nm sits in gas at 300 K containing 10¹¹ oxygen atoms per cm³, each of mass 16 amu. The particle has the gas temperature. The gas is Maxwellian, and atoms reach the sphere without colliding near it.

The surface parameters are assumed values of a model:

• sticking probability q = 0.1;
• adsorption site density σ = 5 × 10¹⁴ cm⁻²;
• attempt frequency ν₀ = 10¹³ s⁻¹ for desorption and hopping;
• desorption energy E_d = 0.45 eV;
• hopping barrier E_h = 0.20 eV.

Hops mix the atoms over the whole surface, so a hop meets a given other atom with probability 1/S, where S is the number of sites. Each meeting produces a molecule. Find the recombination rate.

Solution

The number of sites is S = σπd² = 1570. The mean thermal speed is c̄ = √(8k_BT/(πm_O)) = 630 m/s. With N_O for the atom density, the adsorption rate is

F = q (N_O c̄/4) πd² = 495 s⁻¹.

The desorption rate per atom is

W = ν₀ exp[−E_d/(k_BT)] = 2.76 × 10⁵ s⁻¹.

The hop rate per atom is a = ν₀ exp[−E_h/(k_BT)] = 4.37 × 10⁹ s⁻¹. Either member of a pair can hop onto the other, so a pair reacts at rate 2·a/S. The convention assigns 2·A to a pair, hence

A = a/S = 2.78 × 10⁶ s⁻¹.

The dimensionless inputs to the Bessel formulas are v = W/A = 0.0992 and z = 2√(2·F/A) = 0.0377. They give

⟨n⟩ = 0.00179,
R = 0.806 molecules per second.

The low-flux formula A F²/[W(W+A)] gives 0.808 s⁻¹. By Problem 4, it exceeds R by at most a fraction 1 − exp(−2·F/W) = 0.36 % of its own value.

The mean-field equation gives R_mf = 8.36 s⁻¹, larger than R by a factor of 10.4. Its zero-flux overestimate, 1 + A/W, is 11.1. The two factors differ because the mean-field solution has a depletion correction of its own at this flux.

PROBLEM 7. Changing the particle size

Keep the gas and surface parameters of Problem 6 and vary d. How does the recombined fraction η depend on size, and at what diameter does A equal W?

Solution

The adsorption rate F grows as d², while A = a/S falls as 1/d². The desorption rate W does not change.

In the mean-field equation, m ∝ d² makes every term scale as d². The mean-field fraction η_mf = 2·A m²/F is therefore independent of diameter. The master equation gives a different result:

d (nm) | A/W | ⟨n⟩ | η (%) | η_mf (%) | R_mf/R
5 | 40.3 | 4.48 × 10⁻⁴ | 0.0875 | 3.38 | 38.6
10 | 10.1 | 0.00179 | 0.326 | 3.38 | 10.4
30 | 1.12 | 0.0159 | 1.67 | 3.38 | 2.02
100 | 0.101 | 0.174 | 3.10 | 3.38 | 1.09

Across the table, η rises with diameter and the mean-field overestimate shrinks. For d → 0, both F/W and W/A tend to zero, and Problem 4 gives η → 2·F/W, which is proportional to d². On such a small particle nearly every pair reacts, so the limiting step is the arrival of a second atom before the first one leaves.

The condition A = W gives σπd² = a/W. With equal attempt frequencies,

d_c = √{exp[(E_d − E_h)/(k_BT)]/(πσ)} = 31.8 nm.

At this diameter the zero-flux mean-field overestimate is twofold. Below it, the overestimate is larger. The diameter d_c depends on the difference between the two energies and does not depend on the gas density.

PROBLEM 8. Reading a rate constant from a small particle

Suppose R, F and W are known for the particle of Problem 6, and the mean-field equation is used to infer A. What value results, and how can it be corrected at low flux?

Solution

The mean-field balance F = W m + 2R gives m = (F − 2R)/W, which equals the true ⟨n⟩ by Problem 1. The inferred constant is therefore

A_fit = R/⟨n⟩².

For F/W ≪ 1, the limits of Problem 4 reduce this to

A_fit → A W/(W+A).

The fitted value is then below both A and W. For the model particle it is 2.52 × 10⁵ s⁻¹, compared with the input A = 2.78 × 10⁶ s⁻¹. Solving the low-flux relation for A gives the correction

A = W A_fit/(W − A_fit).

When A ≫ W, the denominator is a small difference, and a small relative error in A_fit becomes a large one in A. In that regime the rate is set by F²/W and carries little information about hopping. A larger particle lowers A/W and restores the sensitivity of R to the recombination constant.